**Orientation of dielectric lamellae at fixed average field**

Equal layers with relative permittivities eA and eB have a lower potential, by g = epsilon0 E^2 (eA-eB)^2/[4(eA+eB)] per volume, when they contain the average field E than when they are normal to it. The potential is the stored energy minus the work of the voltage source. The program minimises the field energy with finite elements and asserts that the resulting effective permittivities agree with the formulas for lying, standing, tilted, unequal and graded layers. It also asserts the sign of the source term, using a very large capacitor as the battery, as well as the fixed-charge result, the electrode threshold and the limits of ionic relaxation. For rough values of a PS/PMMA melt at 0.20 MV/cm rms, the output gives g = 1276 J/m3, or about 1670 kT per cube of edge 200 nm when the whole film changes orientation. A grain that turns alone also changes the field around it, so its gain differs somewhat from this value. Diffuse interfaces 5 nm wide lower the gain by 23 %. Between films that lie or stand throughout, the threshold field set by electrode preference is 0.125 MV/cm for sharp interfaces and 0.143 MV/cm for diffuse ones.

## Program and output

```python
# Result under test: at fixed average field E, equal lamellae of relative
# permittivities eA, eB have a lower potential (stored energy minus work of
# the source) when the layers contain the field than when they are normal
# to it, by  g = epsilon0 E^2 (eA-eB)^2 / [4 (eA+eB)]  per volume.
# e_par, e_perp: effective permittivity for field in / normal to the layers.
# theta: angle between field and layer normal. SI units inside the program.
import numpy as np
from scipy import sparse
from scipy.sparse.linalg import spsolve
from scipy.integrate import quad
from scipy.constants import epsilon_0, k as k_B, e as q_e, N_A


def field_response(strips, layout, hx=1.0, hy=1.0, repeats=1, plates=False):
    """Minimise the field energy for unit average field along y.

    strips: permittivity of each thin strip in one period.
    Linear triangles; their edges follow the strip boundaries.
    Returns effective permittivity and largest local y field.
    """
    n = len(strips)
    nx, ny = n, n * repeats
    I, J = np.meshgrid(np.arange(nx), np.arange(ny), indexing="ij")

    def node(a, b):
        return (((I + a) % nx) * ny + (J + b) % ny).ravel()

    if layout == "lying":
        low, up = J, J
    elif layout == "standing":
        low, up = I, I
    else:
        low, up = I + J, I + J + 1
    e_low = strips[low % n].ravel()
    e_up = strips[up % n].ravel()
    pieces = [(node(1, 0), node(0, 0), hx, 0.0, e_low),
              (node(0, 1), node(0, 0), hy, 1.0, e_low),
              (node(1, 1), node(0, 1), hx, 0.0, e_up),
              (node(1, 1), node(1, 0), hy, 1.0, e_up)]
    cells = nx * ny
    row = np.arange(cells)
    blocks, applied, weight = [], [], []
    for plus, minus, h, drive, eps in pieces:
        vals = np.concatenate([np.full(cells, 1 / h), np.full(cells, -1 / h)])
        blocks.append(sparse.csr_matrix(
            (vals, (np.concatenate([row, row]),
                    np.concatenate([plus, minus]))), shape=(cells, cells)))
        applied.append(np.full(cells, drive))
        weight.append(eps / (2 * cells))
    G = sparse.vstack(blocks).tocsr()
    g0 = np.concatenate(applied)
    w = np.concatenate(weight)
    # plates: the deviation from the linear potential vanishes on both plates
    fixed = np.arange(nx) * ny if plates else np.array([0])
    free = np.setdiff1d(np.arange(cells), fixed)
    Gf = G[:, free].tocsc()
    WG = sparse.diags(w) @ Gf
    u = spsolve((Gf.T @ WG).tocsc(), -(WG.T @ g0))
    field = Gf @ u + g0
    return float(np.sum(w * field**2)), float(field[g0 > 0.5].max())


def two_layers(a, b, n=16, fraction=0.5):
    return np.where(np.arange(n) < fraction * n, float(a), float(b))


def gain(a, b, E):
    return epsilon_0 * E**2 * (a - b)**2 / (4 * (a + b))


# ---- tests of the main formula and of the angle law
for a, b in [(6.0, 2.5), (2.0, 80.0), (1.5, 1.2)]:
    s = two_layers(a, b)
    lying, peak = field_response(s, "lying")
    standing, _ = field_response(s, "standing")
    e_par, e_perp = (a + b) / 2, 2 * a * b / (a + b)
    assert abs(lying / e_perp - 1) < 1e-8
    assert abs(standing / e_par - 1) < 1e-8
    assert abs(peak / (2 * max(a, b) / (a + b)) - 1) < 1e-8
    E_test = 3.0e7
    numeric = epsilon_0 * E_test**2 * (standing - lying) / 2
    assert abs(numeric / gain(a, b, E_test) - 1) < 1e-6
    for hx, hy in [(1.0, 1.0), (1.0, 2.0), (3.0, 1.0)]:
        cos2 = hx**2 / (hx**2 + hy**2)
        tilted, _ = field_response(s, "tilted", hx, hy)
        assert abs(tilted / (e_par - (e_par - e_perp) * cos2) - 1) < 1e-7
    # isolated system: film capacitor joined to a huge capacitor as battery
    C0 = 1e6
    Q = C0 + lying
    change = Q**2 / (2 * (C0 + standing)) - Q**2 / (2 * (C0 + lying))
    assert abs(change / (-(standing - lying) / 2) - 1) < 1e-4
    # fixed charge: stored energy D^2/(2 epsilon0 e), here D^2/epsilon0 = 1
    fixed_D = 1 / (2 * lying) - 1 / (2 * standing)
    assert abs(fixed_D / ((a - b)**2 / (4 * a * b * (a + b))) - 1) < 1e-6
    # unequal layers
    f = 0.25
    s = two_layers(a, b, fraction=f)
    diff = field_response(s, "standing")[0] - field_response(s, "lying")[0]
    law = f * (1 - f) * (a - b)**2 / ((1 - f) * a + f * b)
    assert abs(diff / law - 1) < 1e-6

# ---- worked example: rough typical values for a molten PS/PMMA diblock film
eA, eB = 6.0, 2.5            # PMMA block, PS block
E = 2.0e7                    # V/m, rms
freq = 1.0e3                 # Hz
T = 443.0                    # K
period, gap, width = 40e-9, 1000e-9, 5e-9   # m
grain_edge = 200e-9          # m
molar_mass, density = 80.0, 1100.0          # kg/mol, kg/m3
d_gamma = 0.5e-3             # J/m2, difference of electrode energies
sigma_A = 1e-10              # S/m, ions in the PMMA block only
E_break = 1.0e8              # V/m
e_par, e_perp = (eA + eB) / 2, 2 * eA * eB / (eA + eB)
aniso = e_par - e_perp
g = gain(eA, eB, E)
kT = k_B * T
chain_volume = molar_mass / (density * N_A)
stored_par = epsilon_0 * e_par * E**2 / 2
stored_perp = epsilon_0 * e_perp * E**2 / 2
D = epsilon_0 * e_par * E
g_charge = D**2 * (eA - eB)**2 / (4 * epsilon_0 * eA * eB * (eA + eB))


# diffuse interfaces, permittivity linear in local composition
def profile(z):
    part = 0.5 * (np.tanh(2 * (z + 0.25) * period / width)
                  - np.tanh(2 * (z - 0.25) * period / width))
    return eB + (eA - eB) * part


mean_e = quad(profile, -0.5, 0.5, points=[-0.25, 0.25])[0]
harm_e = 1 / quad(lambda z: 1 / profile(z), -0.5, 0.5,
                  points=[-0.25, 0.25])[0]
strips = profile((np.arange(64) + 0.5) / 64 - 0.5)
graded = field_response(strips, "tilted")[0]
assert abs(graded / ((mean_e + harm_e) / 2) - 1) < 1e-3
g_diffuse = epsilon_0 * E**2 * (mean_e - harm_e) / 2
assert 0 < g_diffuse < g

# electrode preference: threshold field and threshold gap
E_c = E * np.sqrt(d_gamma / (g * gap))
gap_c = d_gamma / g
s = two_layers(eA, eB)
lying = field_response(s, "lying", plates=True)[0]
standing = field_response(s, "standing", plates=True)[0]


def standing_minus_lying(field):
    bulk = -epsilon_0 * field**2 * gap * (standing - lying) / 2
    gamma_A, gamma_B = 0.0, d_gamma          # only the difference matters
    plates_standing = 2 * (gamma_A + gamma_B) / 2
    plates_lying = 2 * min(gamma_A, gamma_B)
    return bulk + plates_standing - plates_lying


assert standing_minus_lying(0.99 * E_c) > 0 > standing_minus_lying(1.01 * E_c)

# ionic conduction: series layers with complex permittivity
tau = epsilon_0 * (eA + eB) / sigma_A


def series_real(omega):
    a = eA - 1j * sigma_A / (omega * epsilon_0)
    return (2 * a * eB / (a + eB)).real


slow, fast = series_real(1e-5 / tau), series_real(1e5 / tau)
assert abs(slow / (2 * eB) - 1) < 1e-6 and abs(fast / e_perp - 1) < 1e-6
assert abs(series_real(1 / tau) / ((slow + fast) / 2) - 1) < 1e-6
omega = 2 * np.pi * freq
conduction_loss = (series_real(omega) - e_perp) / aniso

# edge layers of lamellae tilted by 45 degrees between real plates
bulk45 = (e_par + e_perp) / 2


def edge_constant(n, repeats):
    between = field_response(two_layers(eA, eB, n), "tilted",
                             repeats=repeats, plates=True)[0]
    return repeats * (1 / bulk45 - 1 / between)


c2, c4, c_fine = edge_constant(32, 2), edge_constant(32, 4), edge_constant(64, 2)
assert c2 > 0 and abs(c4 / c2 - 1) < 0.01      # correction falls as 1/gap
assert abs(c_fine / c2 - 1) < 0.05             # grid error at plate corners
repeats_in_gap = gap / (period * np.sqrt(2))
e45_plates = 1 / (1 / bulk45 - c_fine / repeats_in_gap)
edge_share = (e45_plates - bulk45) / aniso
local_B = 2 * eA / (eA + eB) * E

print("INPUTS (rough typical values, PS/PMMA melt)")
print(f"relative permittivity eA (PMMA), eB (PS): {eA:.1f}, {eB:.1f}")
print(f"rms average field: {E/1e8:.2f} MV/cm")
print(f"voltage across gap, rms: {E*gap:.1f} V")
print(f"frequency: {freq/1e3:.1f} kHz")
print(f"temperature: {T:.0f} K")
print(f"period, gap: {period*1e9:.0f} nm, {gap*1e9:.0f} nm")
print(f"interface width: {width*1e9:.0f} nm")
print(f"grain edge: {grain_edge*1e9:.0f} nm")
print(f"molar mass: {molar_mass:.0f} kg/mol")
print(f"density: {density/1e3:.2f} g/cm3")
print(f"electrode energy difference: {d_gamma*1e3:.2f} mJ/m2")
print(f"conductivity of PMMA block: {sigma_A/100:.1e} S/cm")
print(f"breakdown field: {E_break/1e8:.1f} MV/cm")
print("RESULTS")
print(f"e_par: {e_par:.4f}")
print(f"e_perp: {e_perp:.4f}")
print(f"e_par - e_perp: {aniso:.4f}")
print(f"stored energy, field in layers: {stored_par:.1f} J/m3")
print(f"stored energy, field normal: {stored_perp:.1f} J/m3")
print(f"gain g: {g:.1f} J/m3")
print(f"gain g: {g/q_e*1e-27*1e6:.3f} microeV/nm3")
print(f"kT: {kT/q_e*1e3:.2f} meV")
print(f"volume whose gain is kT: {kT/g*1e27:.0f} nm3")
print(f"edge of that volume as a cube: {(kT/g)**(1/3)*1e9:.1f} nm")
print(f"g times grain volume: {g*grain_edge**3/kT:.0f} kT")
print(f"volume of one chain: {chain_volume*1e27:.0f} nm3")
print(f"gain per chain: {g*chain_volume/kT:.4f} kT")
print(f"gain at fixed charge, D = epsilon0 e_par E: {g_charge:.1f} J/m3")
print("NEGLECTED EFFECTS")
print(f"diffuse layers, e_par and e_perp: {mean_e:.4f}, {harm_e:.4f}")
print(f"gain with diffuse interfaces: {g_diffuse:.1f} J/m3")
print(f"loss of gain by diffuse interfaces: {100*(1-g_diffuse/g):.1f} %")
print(f"gain per film area, sharp: {g*gap*1e3:.3f} mJ/m2")
print(f"gain per film area, diffuse: {g_diffuse*gap*1e3:.3f} mJ/m2")
print(f"threshold field, sharp: {E_c/1e8:.3f} MV/cm")
print(f"threshold field, diffuse: {E_c*np.sqrt(g/g_diffuse)/1e8:.3f} MV/cm")
print(f"threshold gap at the example field, sharp: {gap_c*1e9:.0f} nm")
print(f"threshold gap, diffuse: {d_gamma/g_diffuse*1e9:.0f} nm")
print(f"charge relaxation time: {tau:.3f} s")
print(f"relaxation frequency 1/(2 pi tau): {1/(2*np.pi*tau):.3f} Hz")
print(f"slow limit of real series permittivity: {slow:.3f}")
print(f"relative loss of anisotropy at 1 kHz: {conduction_loss:.1e}")
print(f"edge shift at 45 deg, share of anisotropy: {100*edge_share:.1f} %")
print(f"local field in PS, sharp lying layers, rms: {local_B/1e8:.3f} MV/cm")
print(f"its peak value: {np.sqrt(2)*local_B/1e8:.3f} MV/cm")
print(f"peak local field / breakdown: {np.sqrt(2)*local_B/E_break:.2f}")
print("no test failed")
```

Printed output:

```
INPUTS (rough typical values, PS/PMMA melt)
relative permittivity eA (PMMA), eB (PS): 6.0, 2.5
rms average field: 0.20 MV/cm
voltage across gap, rms: 20.0 V
frequency: 1.0 kHz
temperature: 443 K
period, gap: 40 nm, 1000 nm
interface width: 5 nm
grain edge: 200 nm
molar mass: 80 kg/mol
density: 1.10 g/cm3
electrode energy difference: 0.50 mJ/m2
conductivity of PMMA block: 1.0e-12 S/cm
breakdown field: 1.0 MV/cm
RESULTS
e_par: 4.2500
e_perp: 3.5294
e_par - e_perp: 0.7206
stored energy, field in layers: 7526.1 J/m3
stored energy, field normal: 6250.0 J/m3
gain g: 1276.0 J/m3
gain g: 7.964 microeV/nm3
kT: 38.17 meV
volume whose gain is kT: 4793 nm3
edge of that volume as a cube: 16.9 nm
g times grain volume: 1669 kT
volume of one chain: 121 nm3
gain per chain: 0.0252 kT
gain at fixed charge, D = epsilon0 e_par E: 1536.6 J/m3
NEGLECTED EFFECTS
diffuse layers, e_par and e_perp: 4.2499, 3.6958
gain with diffuse interfaces: 981.3 J/m3
loss of gain by diffuse interfaces: 23.1 %
gain per film area, sharp: 1.276 mJ/m2
gain per film area, diffuse: 0.981 mJ/m2
threshold field, sharp: 0.125 MV/cm
threshold field, diffuse: 0.143 MV/cm
threshold gap at the example field, sharp: 392 nm
threshold gap, diffuse: 510 nm
charge relaxation time: 0.753 s
relaxation frequency 1/(2 pi tau): 0.211 Hz
slow limit of real series permittivity: 5.000
relative loss of anisotropy at 1 kHz: 9.1e-08
edge shift at 45 deg, share of anisotropy: 0.4 %
local field in PS, sharp lying layers, rms: 0.282 MV/cm
its peak value: 0.399 MV/cm
peak local field / breakdown: 0.40
no test failed
```
